Question: How does the quantum metric follow from k·p matrix elements, and why does the Berry curvature bound it?

For the cell-periodic state |n⟩ of one band I have the tensor

Q_ab = ⟨∂_a n| (1 − |n⟩⟨n|) |∂_b n⟩.

How does it turn into a sum over the other bands? Why do its two parts, the metric g and the curvature Ω, obey det g ≥ Ω²/4 and tr g ≥ |Ω| in two dimensions, and when does equality hold? What does this give for the massive Dirac cone of a WSe₂ layer?


Answer

The result is built here in six problems, each followed by its solution.

Conventions. The indices a, b stand for x or y, and ∂_a means ∂/∂k_a. The Hamiltonian H(k) is Hermitian and smooth in k, with H|l⟩ = E_l|l⟩ and a complete orthonormal set of states. Band n is nondegenerate at the k considered, and |n⟩ is chosen differentiable there. Sums over l leave out l = n. The Berry connection is A_a = i⟨n|∂_a n⟩, the curvature is Ω_ab = ∂_a A_b − ∂_b A_a, and Ω without indices means Ω_xy.


PROBLEM 1. From derivatives of states to a k·p sum

Express Q_ab through matrix elements of ∂_a H. Then specialise to H = (p + ħk)²/(2m_e) + V(r), with a local periodic potential V and no spin-orbit coupling.

Solution. Differentiate H|n⟩ = E_n|n⟩:

(∂_b H)|n⟩ + H|∂_b n⟩ = (∂_b E_n)|n⟩ + E_n|∂_b n⟩.

Multiply from the left by ⟨l| with l ≠ n. The term with ∂_b E_n drops out by orthogonality, and H acts to the left as E_l. Hence

⟨l|∂_b n⟩ = ⟨l|∂_b H|n⟩ / (E_n − E_l).

By completeness, 1 − |n⟩⟨n| = Σ_l |l⟩⟨l|. Inserting this in the definition gives

Q_ab = Σ_l ⟨n|∂_a H|l⟩⟨l|∂_b H|n⟩ / (E_n − E_l)².   (1)

No derivative of a state is left. A k-dependent phase factor on any state cancels in (1), so Q does not depend on the choice of phases.

For the stated k·p Hamiltonian, ∂_a H = (ħ/m_e)(p_a + ħk_a). The number ħk_a has no matrix element between orthogonal states, so

Q_ab = (ħ²/m_e²) Σ_l ⟨n|p_a|l⟩⟨l|p_b|n⟩ / (E_n − E_l)².

Q has the dimension of an area.


PROBLEM 2. What the two parts mean

Show that Q_ab = g_ab − iΩ_ab/2 with g real and symmetric, and that g measures how fast the state changes with k.

Solution. Exchanging a and b in (1) gives the complex conjugate: Q_ba = Q_ab*. The real part g_ab is therefore symmetric and the imaginary part antisymmetric.

For the imaginary part, insert A_a in the definition of the curvature. The mixed second derivatives cancel, which leaves

Ω_ab = i(⟨∂_a n|∂_b n⟩ − ⟨∂_b n|∂_a n⟩) = −2 Im⟨∂_a n|∂_b n⟩.

Q_ab differs from ⟨∂_a n|∂_b n⟩ by the product ⟨∂_a n|n⟩⟨n|∂_b n⟩. Differentiating ⟨n|n⟩ = 1 shows that both factors are imaginary, so their product is real. Thus Im Q_ab = −Ω_ab/2, and

Q_ab = g_ab − iΩ_ab/2.   (2)

For the real part, compare the states at k and at k + q. With |n⟩ taken at k and |n′⟩ at k + q,

1 − |⟨n|n′⟩|² = ⟨n′| (1 − |n⟩⟨n|) |n′⟩.

Now put |n′⟩ = |n⟩ + Σ_b q_b|∂_b n⟩ + O(q²). The projector removes |n⟩, and the leading term is Σ_ab q_a q_b Q_ab. The antisymmetric part cancels in this sum, so

1 − |⟨n|n′⟩|² = Σ_ab g_ab q_a q_b + O(q³).   (3)

The metric is the loss of overlap per squared step in k.


PROBLEM 3. The two bounds and their slack

Prove det g ≥ Ω²/4 and tr g ≥ |Ω| in two dimensions, and find what is missing to equality.

Solution. Abbreviate X_l = ⟨l|∂_x n⟩ and Y_l = ⟨l|∂_y n⟩. Then

Q_xx = Σ_l |X_l|²,   Q_yy = Σ_l |Y_l|²,   Q_xy = Σ_l X_l* Y_l.

For any complex numbers c_x and c_y,

Σ_ab c_a* Q_ab c_b = Σ_l |c_x X_l + c_y Y_l|² ≥ 0,

so Q is positive semidefinite and its determinant cannot be negative. From (2),

det Q = g_xx g_yy − (g_xy − iΩ/2)(g_xy + iΩ/2) = det g − Ω²/4.

Lagrange's identity gives the same determinant as a sum over pairs of bands:

det g − Ω²/4 = Σ_{l<l′} |X_l Y_l′ − X_l′ Y_l|² ≥ 0.   (4)

This is the determinant bound. In a two-band model there is one other band and hence no pair, so the right side is zero: det g = Ω²/4 at every k where the two bands are separate. With more bands, equality requires that every pair term vanish.

For the trace, choose c_x = 1 and c_y = ±i:

Σ_l |X_l ± iY_l|² = tr g ± i(Q_xy − Q_yx) = tr g ± Ω ≥ 0.   (5)

Both signs together give tr g ≥ |Ω|. The slack follows from (tr g)² − 4 det g = (g_xx − g_yy)² + 4g_xy² and det g = Ω²/4 + det Q:

(tr g)² − Ω² = (g_xx − g_yy)² + 4g_xy² + 4 det Q.   (6)

So the trace bound is saturated when two conditions hold together: the metric is isotropic, and the determinant bound is saturated. A two-band model meets the second condition by itself but still has to meet the first.


PROBLEM 4. The massive Dirac cone

Let H = b(τk_x σ_x + k_y σ_y) + Mσ_z, with b > 0, M > 0, valley index τ = ±1 and Pauli matrices σ. Find g and Ω of the lower band.

Solution. Write H = d·σ with d = (τbk_x, bk_y, M). Its length is ε = √(b²k² + M²), and e = d/ε is a unit vector. The energies are E_c = ε and E_v = −ε, with projectors

P_c = (1 + e·σ)/2,   P_v = (1 − e·σ)/2.

With a single other band, (1) becomes

Q_ab = Tr[P_v (∂_a H) P_c (∂_b H)] / (4ε²).

Split ∂_a d into a part along e and a perpendicular part w_a = ∂_a d − e(e·∂_a d). The part along e multiplies e·σ, which is diagonal in the two bands and drops out. The matrix w_a·σ anticommutes with e·σ, so (w_a·σ)P_c = P_v(w_a·σ). The trace reduces to

Tr[P_v (w_a·σ)(w_b·σ)] = w_a·w_b − i e·(w_a × w_b).

The parts along e do not contribute to the triple product, so w may be replaced by ∂d there:

Q_ab = [∂_a d·∂_b d − (e·∂_a d)(e·∂_b d) − i e·(∂_a d × ∂_b d)] / (4ε²).

For the Dirac cone ∂_x d = (τb, 0, 0) and ∂_y d = (0, b, 0). Therefore

g_ab = (b²/4ε²)(δ_ab − b²k_a k_b/ε²),   (7)
Ω = τb²M/(2ε³).   (8)

The upper band has e replaced by −e: the same metric and the opposite curvature.

Check the bounds. Along k the metric is g_∥ = b²M²/(4ε⁴), and across k it is g_⊥ = b²/(4ε²). Their product b⁴M²/(16ε⁶) equals Ω²/4, as (4) demands. The sum gives

tr g − |Ω| = b²(ε − M)²/(4ε⁴),   tr g/|Ω| = (ε/M + M/ε)/2.   (9)

The trace bound is saturated at k = 0, where ε = M. Away from that point ε > M, the metric is anisotropic, and the ratio grows with k.


PROBLEM 5. The link to the effective mass

Relate the metric to the band curvature ∂_a ∂_b E, first in general and then for the Dirac cone.

Solution. Start from the Hellmann–Feynman theorem, ∂_a E_n = ⟨n|∂_a H|n⟩, and differentiate once more. The components of |∂_b n⟩ along |n⟩ cancel by normalisation. The others are known from Problem 1:

∂_a ∂_b E_n = ⟨n|∂_a ∂_b H|n⟩ + 2 Re Σ_l ⟨n|∂_a H|l⟩⟨l|∂_b H|n⟩ / (E_n − E_l).

The numerators are those of (1), but the energy denominator enters once instead of squared. The mass sum therefore carries the sign of each E_n − E_l, whereas each band adds a non-negative amount to g_xx and g_yy.

The Dirac Hamiltonian is linear in k, so ∂_a ∂_b H = 0. One other band remains, at E_v − E_c = −2ε, and

∂_a ∂_b E_v = −4ε g_ab.

At k = 0 the gap is Δ = 2M. Define a positive mass m* by E_v = −M − ħ²k²/(2m*) + O(k⁴). Then ħ²/m* = 2Δ g_xx(0). Together with the saturated trace bound this gives

g_xx(0) = g_yy(0) = ħ²/(2m*Δ),   |Ω(0)| = ħ²/(m*Δ).   (10)

In this model, mass and gap fix both parts of Q at the band edge.


PROBLEM 6. Numbers for a WSe₂ layer

Model one spin species of a WSe₂ layer by the Dirac cone of Problem 4, with k measured from a zone corner and b = at. For a take the compiled in-plane lattice constant of bulk 2H-WSe₂, 3.282 Å (300 K; listed by arXiv:1605.07067). The hopping energy t = 1.2 eV and the gap Δ = 1.6 eV are assumed. Find (a) the band-edge values, (b) the values away from the edge, (c) the totals over a disc around the corner, and (d) the effect of a third band.

Solution (a). The coupling is b = 3.94 eV·Å. At k = 0, (7) and (8) give

g_xx = g_yy = b²/Δ² = 6.06 Å²,
|Ω| = 2b²/Δ² = 12.1 Å².

The trace of the metric equals |Ω|. The length √g_xx = at/Δ is 2.46 Å, shorter than a because t < Δ. From (10), the model's mass is m* = ħ²Δ/(2b²) = 0.393 m_e.

By (3), a step of q = 0.01 Å⁻¹ from the corner lowers the squared overlap by g_xx q² = 6.06 × 10⁻⁴ to leading order.

Solution (b). Take two distances from the corner and use (7) to (9). Areas are in Å², k in Å⁻¹ and ε in eV.

k | ε | g_∥ | g_⊥ | |Ω| | tr g/|Ω|
0 | 0.800 | 6.06 | 6.06 | 12.1 | 1
0.1 | 0.892 | 3.93 | 4.88 | 8.75 | 1.006
0.2 | 1.12 | 1.56 | 3.08 | 4.38 | 1.058

In each row g_∥ g_⊥ = Ω²/4. The trace ratio leaves 1 because g_∥ falls faster than g_⊥.

Solution (c). Integrate over the disc k < k_c. With b²k dk = ε dε and ε_c = ε(k_c),

∫|Ω| d²k/(2π) = (1/2)(1 − M/ε_c),
∫tr g d²k/(2π) = (1/4) ln(ε_c/M) + (1/8)(1 − M²/ε_c²).

For k_c = 0.2 Å⁻¹ these are 0.1437 and 0.1462, in the order the trace bound requires. As k_c grows without limit in the model, the first integral tends to 1/2, while the second grows logarithmically.

Solution (d). Take τ = +1 and k = 0. For the lower band, the coupling to the upper one gives X_c = −b/Δ and Y_c = ib/Δ, so Y_c = −iX_c. Add a remote band r at an assumed energy distance Δ_r = 3.2 eV from the lower band, with an assumed coupling b_r = 0.5 b of opposite handedness, Y_r = +iX_r and |X_r| = b_r/Δ_r. With A = b²/Δ² and B = b_r²/Δ_r²,

tr g = 2(A + B),   Ω = 2(A − B),   det g − Ω²/4 = 4AB.

The remote band adds to the metric and subtracts from the curvature. Numerically, tr g = 12.9 Å² and Ω = 11.4 Å², so tr g/|Ω| = 1.13. The metric is still isotropic, hence det g exceeds Ω²/4 by the square of this ratio, a factor of 1.28.

If the remote coupling had the same handedness, Y_r = −iX_r, the pair term in (4) would vanish. Both bounds would then stay saturated at k = 0 with three bands. Two bands are thus sufficient for det g = Ω²/4 but not necessary.